# Graphene Fermi energy for equal quantum and insulator capacitance

## The problem

A graphene sheet is the channel of a transistor. A metal gate lies above it, separated by an insulator whose equivalent oxide thickness is $t_{\rm eq}=1$ nm. This means that the insulator has the same capacitance per area as 1 nm of SiO$_2$, with relative permittivity 3.9. All geometric dielectric layers between gate and graphene are included in $t_{\rm eq}$.

Near each of two inequivalent corners of the Brillouin zone the bands are $E=\pm\hbar v|\mathbf k|$, where $\mathbf k$ is measured from the corner and $v=1.0\times10^6$ m/s. Energies are measured from the Dirac point, where the bands touch. Each state has two spin directions. Take zero temperature, a uniform sheet and an ideal metal gate. Interactions enter through the average electrostatic field alone. The elementary charge $e$ is positive.

(a) Find the electron density $n$ and the density of states $g$ at Fermi energy $E_F$.

(b) Find how gate voltage divides between the insulator and the filling of the band, and define the quantum capacitance $C_q$.

(c) At which Fermi energy does $C_q$ equal the insulator capacitance $C_{\rm ox}$?

(d) Find the gate voltage and the total capacitance there.

(e) The insulator is HfO$_2$ with a rough relative permittivity of 20. Which neglected effects change the answer to (c) appreciably?

## Hints

1. At zero temperature the occupied conduction states fill a disc around each corner. One state of given spin occupies an area $(2\pi)^2$ in $\mathbf k$ space, per unit area of sheet.
2. Adding electrons costs band energy as well as field energy. Minimise the total energy at fixed gate voltage.
3. Use units of eV, nm and $e$. A capacitance of $1\,e/(\mathrm{V\,nm^2})$ then corresponds to a density of states of $1/(\mathrm{eV\,nm^2})$.
4. For (d), compare $n$ with the product $gE_F$.
5. For (e), ask how the answer to (c) scales with $v$ and $t_{\rm eq}$.

## Full solution

### (a) Counting states

Let $E_F>0$. The occupied discs have radius $k_F=E_F/(\hbar v)$. With two spins and two corners,

$$n=2\cdot2\cdot\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi}=\frac{E_F^2}{\pi(\hbar v)^2}.$$

The density of states is the number of states added per unit increase of Fermi energy:

$$g(E_F)=\frac{dn}{dE_F}=\frac{2E_F}{\pi(\hbar v)^2}.$$

For $E_F<0$ the same discs are empty in the valence band. The net electron density is then negative, and $g$ contains $|E_F|$. The density of states vanishes at the Dirac point because the disc shrinks to a point there.

### (b) The division of gate voltage

Measure the gate voltage $V_G$ from the value at which the sheet is neutral. This reference absorbs the work-function difference and any fixed charge, which would add a term linear in $n$ to the energy.

With $n$ electrons per area, the gate carries charge $+en$ and the graphene $-en$. The energy per area has three parts:

$$u(n)=\int_0^n E_F(n')\,dn'+\frac{(en)^2}{2C_{\rm ox}}-enV_G.$$

The first is the cost of filling the band, the second is the field energy in the insulator, and the third is minus the work done by the voltage source. At equilibrium $du/dn=0$, so

$$E_F+\frac{e^2n}{C_{\rm ox}}-eV_G=0,\qquad V_G=\frac{E_F}{e}+\frac{en}{C_{\rm ox}}.$$

The second derivative, $dE_F/dn+e^2/C_{\rm ox}$, is positive, so this is a minimum. The first part of $V_G$ raises the Fermi level relative to the Dirac point. The second is the voltage drop across the insulator.

Now differentiate with respect to the gate charge $Q=en$, for which $dQ=e\,dn$:

$$\frac{dV_G}{dQ}=\frac{1}{e^2}\frac{dE_F}{dn}+\frac{1}{C_{\rm ox}}=\frac{1}{e^2g}+\frac{1}{C_{\rm ox}}.$$

The left side is the inverse of the total capacitance $C$. The result has the form of two capacitors in series,

$$\frac1C=\frac1{C_q}+\frac1{C_{\rm ox}},\qquad C_q=e^2g(E_F)=\frac{2e^2|E_F|}{\pi(\hbar v)^2}.$$

No extra dielectric layer is present. A small $C_q$ means that few states are available, so the Fermi level must move far to accept a given charge.

### (c) The Fermi energy at equality

The insulator capacitance per area is $C_{\rm ox}=3.9\,\varepsilon_0/t_{\rm eq}$. Call the required magnitude $E_*$. Setting $C_q=C_{\rm ox}$ gives

$$\frac{2e^2E_*}{\pi(\hbar v)^2}=C_{\rm ox}.$$

Multiplying by $\pi(\hbar v)^2$ and dividing by $2e^2$,

$$E_*=\frac{\pi(\hbar v)^2C_{\rm ox}}{2e^2}=\frac{3.9\,\pi\varepsilon_0(\hbar v)^2}{2e^2t_{\rm eq}}.$$

For the numbers, $\varepsilon_0=0.05526\,e/(\mathrm{V\,nm})$ and $\hbar v=0.6582$ eV nm. Thus

$$C_{\rm ox}=\frac{3.9\times0.05526}{1.00}=0.2155\ \frac{e}{\mathrm{V\,nm^2}}.$$

Since $1\,e/(\mathrm{V\,nm^2})$ is $16.02\ \mu\mathrm{F/cm^2}$, this is $3.453\ \mu\mathrm{F/cm^2}$. Division by $e^2$ turns the value into a density of states, $0.2155/(\mathrm{eV\,nm^2})$, and

$$E_*=\frac{\pi}{2}(0.6582\ \mathrm{eV\,nm})^2\times\frac{0.2155}{\mathrm{eV\,nm^2}}=0.147\ \mathrm{eV}.$$

There are two solutions, $E_F=+0.147$ eV for electrons and $E_F=-0.147$ eV for holes. Between them $C_q<C_{\rm ox}$, and the supply of states is the tighter limit on the charge response. Outside them the insulator is the tighter limit.

The scaling is $E_*\propto v^2/t_{\rm eq}$. A thinner insulator has a larger capacitance, so more states are needed to match it. A faster band has fewer states at a given energy, so the match again moves to higher energy.

### (d) Charge, voltage and total capacitance

On the electron side, using $E_*=0.1467$ eV to limit rounding,

$$k_F=\frac{0.1467}{0.6582}=0.223\ \mathrm{nm^{-1}},\qquad n=\frac{k_F^2}{\pi}=0.0158\ \mathrm{nm^{-2}}=1.58\times10^{12}\ \mathrm{cm^{-2}}.$$

From part (a), $n=gE_F/2$. The factor one half arises because $g$ grows linearly from zero, so its average over the filled range is half its final value. At equality $e^2g=C_{\rm ox}$, and the insulator drop is therefore

$$\frac{en}{C_{\rm ox}}=\frac{e}{C_{\rm ox}}\cdot\frac{gE_*}{2}=\frac{E_*}{2e}=0.073\ \mathrm V.$$

The gate voltage from neutrality is

$$V_G=\frac{E_*}{e}+\frac{E_*}{2e}=\frac{3E_*}{2e}=0.220\ \mathrm V.$$

Two equal capacitances in series give $C=C_{\rm ox}/2=1.73\ \mu\mathrm{F/cm^2}$.

Two different fractions appear here. Of the whole 0.220 V, two thirds has moved the Fermi level. Of a further small increase in $V_G$, one half does so. The first fraction records the whole path from neutrality, where states were scarcer; the second describes the present point.

The same equations give the behaviour at any gate voltage. Write $x=|E_F|/E_*$. Then $C_q=xC_{\rm ox}$. The insulator drop is proportional to $n$, hence to $x^2$, and equals $E_*/(2e)$ at $x=1$. Therefore

$$\frac{e|V_G|}{E_*}=x+\frac{x^2}{2},\qquad \frac{C}{C_{\rm ox}}=\frac{x}{1+x}.$$

For $x\ll1$ the linear term dominates: the Fermi level follows the gate voltage, and the density grows as $V_G^2$. For $x\gg1$ the quadratic term dominates: most of the voltage lies across the insulator, and the density grows nearly linearly with $V_G$.

### (e) What the model leaves out

**Band curvature.** The linear band is the low-energy part of the honeycomb lattice band. With nearest-neighbour hopping energy $t$ and bond vectors $\boldsymbol\delta_j$ of length $a=0.142$ nm, that band is

$$E=\pm t\left|\sum_{j=1}^{3}e^{i\mathbf k\cdot\boldsymbol\delta_j}\right|,$$

with $\mathbf k$ here measured from the zone centre. At a corner the three terms have phases 120° apart and cancel. A small displacement $\mathbf q$ from the corner multiplies each term by $1+i\mathbf q\cdot\boldsymbol\delta_j$, and the sum of the new parts has magnitude $3aq/2$. Hence $\hbar v=3ta/2$, and

$$t=\frac{2\times0.6582}{3\times0.142}=3.09\ \mathrm{eV}.$$

The constant-energy contours of the full lattice band were found by bisection, the enclosed area was converted to a density, and the density was differentiated numerically. The equality then moves by $-0.11$ meV, which is negligible here. Hopping to second neighbours, left out of this band, raises the magnitude of the Fermi energy at equality on one side of the Dirac point and lowers it on the other. For a rough second-neighbour hopping of 0.3 eV the change is about 1.4 percent, which is still small but well above the nearest-neighbour shift.

**Uneven potential.** Charged impurities make the Dirac point vary from place to place. Take a smooth Gaussian variation with a rough standard deviation of 50 meV, and replace $|E_F|$ in $C_q$ by its average over this distribution. This assumes that a small gate step moves the Dirac point by the same amount everywhere. Numerical integration then moves the equality by $-0.05$ meV. The shift is small because the average of $|E_F+w|$ over a symmetric fluctuation $w$ differs from $E_F$ only through places where $E_F+w$ is negative. At the equality this needs a fluctuation of nearly three standard deviations. Near neutrality the same disorder matters greatly, since it fills in the zero of $C_q$.

The assumption requires uneven regions much narrower than the insulator is thick. A local $|E_F|$, however, has meaning only for regions wider than about $1/k_F=4.5$ nm, and the HfO$_2$ film is about 5 nm thick. Both conditions cannot be met in this device, so $-0.05$ meV is an idealised limit and does not describe smooth disorder here. In the opposite limit, of regions much wider than this thickness, each region divides the gate voltage by itself, and the total capacitance is the average of the local ones. With $x=1+\delta$ in the formula of part (d), $C/C_{\rm ox}\approx\frac12+\delta/4-\delta^2/8$. The standard deviation of $\delta$ is $s=50/146.7=0.34$, so the average returns to one half when the mean of $\delta$ is about $s^2/2=0.06$. The mean Fermi energy at which $C=C_{\rm ox}/2$ is thus about 6 percent higher than in a uniform sheet.

**Velocity.** Interactions and the surrounding dielectric can change $v$. At fixed $t_{\rm eq}$, a velocity 10 percent higher multiplies $E_*$ by $1.1^2=1.21$ and gives 0.177 eV. This gauges the sensitivity; it is not a calculation of the interaction effect, which can also make $v$ depend on density.

**An extra gap.** Suppose that the quoted 1 nm describes the oxide film alone, and that a vacuum-like gap of 0.1 nm separates it from the graphene. A vacuum layer counts 3.9 times its thickness in SiO$_2$ equivalent, so $t_{\rm eq}$ becomes $1+3.9\times0.1=1.39$ nm. At fixed $v$,

$$E_*=\frac{0.1467}{1.39}=0.106\ \mathrm{eV},$$

which is 28 percent lower than before.

**Breakdown.** The HfO$_2$ film has physical thickness $1\times20/3.9=5.13$ nm. Its field at equality is $0.0733\ \mathrm V/5.13\ \mathrm{nm}=0.0143$ V/nm, or 0.143 MV/cm. This is far below a rough breakdown field of 4 MV/cm.

**Tunnelling.** For a barrier of height $\phi$, thickness $d$ and tunnelling mass $m$, the wave amplitude decays as $e^{-\kappa x}$ with $\kappa=\sqrt{2m\phi}/\hbar$. The transmitted probability therefore carries the factor $e^{-2\kappa d}$. For one electron mass and 1 eV, $\kappa=5.12\ \mathrm{nm^{-1}}$. Rough HfO$_2$ values are $\phi=2.0$ eV and $m=0.2$ electron masses, so

$$2\kappa d=2\times5.12\times\sqrt{0.2\times2.0}\times5.13=33.2.$$

Multiplying the charge density $en$ by a rough attempt rate of $10^{15}\ \mathrm{s^{-1}}$ and by $e^{-2\kappa d}$ gives a leakage of order $10^{-6}\ \mathrm{A/cm^2}$. For a real 1 nm SiO$_2$ film, with rough values of 3.5 eV and 0.4 electron masses, the exponent is 12.1 and the leakage is of order $10^3\ \mathrm{A/cm^2}$. The two films have equal capacitance, but the thicker one blocks tunnelling far better. These estimates ignore the in-plane momentum of graphene electrons, which lowers the current by many orders of magnitude if it is conserved, and conduction through defects, which raises it.

**The real device.** Graphene has few bonding sites for oxide growth. If a seed layer is used to start the growth, that layer belongs in $t_{\rm eq}$. Among the effects sized here, the interface gap and the velocity change the result by tens of percent, while smooth disorder of 50 meV changes it by several percent, second-neighbour hopping by about one percent, and nearest-neighbour band curvature by about 0.1 percent. A sensible statement for a real device is therefore "roughly 0.15 eV, if the total equivalent thickness really is 1 nm and the velocity is close to $10^6$ m/s".

## Variation 1: room temperature

**Question.** At 300 K, which chemical potential $\mu$ makes $C_q=C_{\rm ox}$?

**Solution.** Let $f(E)$ be the Fermi function. Changing $\mu$ changes the occupation of states within a few $k_BT$ of $\mu$, so $g(E_F)$ is replaced by the average of $g(E)$ with weight $-df/dE$. We need the average of $|E|$. Integrating by parts on each side of $E=0$,

$$\int_{-\infty}^{\infty}|E|\left(-\frac{df}{dE}\right)dE=\int_0^\infty f\,dE+\int_{-\infty}^0(1-f)\,dE.$$

The boundary terms vanish at $E=0$ because of the factor $|E|$, and at infinity because $f$ and $1-f$ decay exponentially. The two integrals are $k_BT\ln(1+e^{\mu/k_BT})$ and $k_BT\ln(1+e^{-\mu/k_BT})$. The product of the two brackets is $2+2\cosh(\mu/k_BT)=4\cosh^2(\mu/2k_BT)$, so the sum is

$$2k_BT\ln\left[2\cosh\frac{\mu}{2k_BT}\right].$$

This replaces $|E_F|$ in $C_q$. Setting it equal to $E_*$ and solving for the positive root,

$$\mu=2k_BT\,\operatorname{arcosh}\left[\tfrac12e^{E_*/2k_BT}\right].$$

With $k_BT=25.85$ meV, $\mu$ lies 0.18 meV below $E_*$. For $E_*\gg k_BT$ the shift is approximately $-2k_BTe^{-E_*/k_BT}$, which explains its size: few carriers are thermally excited across the Dirac point.

At neutrality the average is $2k_BT\ln2=35.8$ meV instead of zero. Hence $C_q$ has a thermal minimum of $35.8/146.7=0.24$ times $C_{\rm ox}$. A solution exists only if $E_*\ge2k_BT\ln2$. For a sufficiently thick insulator this fails, and $C_q$ exceeds $C_{\rm ox}$ at every gate voltage.

## Variation 2: nearly the full insulator capacitance

**Question.** At zero temperature, what Fermi energy would make the total capacitance 90 percent of $C_{\rm ox}$? Can the HfO$_2$ device reach it?

**Solution.** From part (d), $x/(1+x)=0.9$, so $x=0.9+0.9x$ and $x=9$. The linear band then gives

$$E_F=9\times0.1467=1.32\ \mathrm{eV}.$$

The insulator drop is

$$\frac{x^2}{2}\frac{E_*}{e}=40.5\times0.1467=5.94\ \mathrm V.$$

Across 5.13 nm this is 1.16 V/nm, or 11.6 MV/cm, nearly three times the rough breakdown field. The device cannot reach this point.

The energy is also a sizeable fraction of $t=3.09$ eV, so the linear band is no longer accurate. With the nearest-neighbour lattice band, the density of states at this energy is about 7 percent higher. The required Fermi energy then falls to about 1.25 eV and the field to about 10.6 MV/cm, which is still more than twice the rough breakdown value. At this energy second-neighbour hopping is no longer small: a rough value of 0.3 eV gives about 1.12 eV and 9.2 MV/cm on one side of the Dirac point, and 1.39 eV and 12.3 MV/cm on the other. For a breakdown field near 4 MV/cm and a velocity near $10^6$ m/s, quantum capacitance therefore keeps the total capacitance more than 10 percent below $C_{\rm ox}$ throughout the usable range of gate voltage. A film that withstands 8 MV/cm, together with a velocity 15 percent lower, would just reach 90 percent.
